**Subthreshold swing with a graphene source: numerical tests and worked example**

For a barrier top $\Phi$ below the Dirac point $E_D$, with $u=(E_D-\Phi)/kT$ and Boltzmann occupation, the swing relative to a source of constant mode density is $S/S_0=1-(1-2e^{-u})/u$, where $S_0=(kT/q)\ln 10$. The program asserts that the closed current and swing agree with direct quadrature and numerical differentiation on both sides of the Dirac point, and that the low-energy mode count agrees with a tight-binding count. It also asserts the window edge $u=\ln 2$, the Lambert-function optimum, the integration-by-parts identity for a trial mode count, and the bound on the total gain in decades. Control cases assert that removing the upper cone sharpens the switching further, that n-doped graphene loses to the constant source, and that a channel-limited barrier returns the thermal swing. A discretized two-stream calculation is asserted to agree with the series-resistance formula for a scattering channel. For $E_D=0.25$ eV at 300 K the output shows a best swing of 37.3 mV per decade, against 59.5 for the constant source. It also shows 42.4 mV per decade at the same barrier with channel scattering, and a best value of 46.9 when the Dirac point has a 50 meV spread, each effect taken alone.

## Program and output

```python
"""
Subthreshold swing of a transistor fed by a graphene source.

Result under test: electrons from p-doped graphene (Fermi level 0, Dirac point
E_D > 0, modes proportional to |E - E_D|) pass a barrier of top energy phi.
With u = (E_D - phi)/kT and Boltzmann occupation the swing, divided by the
thermal value ln(10) kT/q of a source with constant mode density, is
    1 - (1 - 2 exp(-u))/u      for u > 0,
which is below one only for u > ln 2 and has its minimum 1 - 1/(1+u*) at
2 (1+u*) exp(-u*) = 1.
Energies are in eV, lengths in nm, unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, expit, lambertw

q, hbar, h_planck = const.e, const.hbar, const.h
temperature = 300.0
kT = const.k * temperature / q
dirac = 0.25
fermi_velocity = 1.0e6
hv = hbar * fermi_velocity / q * 1e9            # eV nm
mass = 0.5
hb2m = hbar**2 / (2 * mass * const.m_e) / q * 1e18   # eV nm^2
length = 20.0
mobility_cm2 = 50.0
thermal_swing = np.log(10) * kT * 1e3           # mV per decade


def boltzmann(E):
    return np.exp(-E / kT)


def fermi(E):
    return expit(-E / kT)


def cone(E):
    return abs(E - dirac)


def injected(modes, phi, occupation=boltzmann):
    """Integral of modes times occupation above the barrier, by quadrature."""
    top = phi + 45 * kT
    edges = [phi] + ([dirac] if phi < dirac < top else []) + [top]
    return sum(quad(lambda E: modes(E) * occupation(E), a, b,
                    epsabs=0, epsrel=1e-11, limit=300)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def swing_ratio(current, phi, step=1e-4):
    """Swing over thermal swing from a numerical derivative of ln(current)."""
    slope = (np.log(current(phi + step)) - np.log(current(phi - step))) / (2 * step)
    return -1 / (kT * slope)


def shape(u):
    """Closed form of the graphene current over kT^2 exp(-phi/kT)."""
    u = np.asarray(u, dtype=float)
    return np.where(u >= 0, u - 1 + 2 * np.exp(-np.abs(u)), 1 - u)


def u_of(phi):
    return (dirac - phi) / kT


# --- mode count of the cone against the tight-binding band of graphene
lattice = 0.246
hopping = hv / (np.sqrt(3) / 2 * lattice)
n_k = 2_000_000
transverse = (np.arange(n_k) + 0.5) / n_k * 2 * np.pi / lattice
band_edge = hopping * np.abs(1 - 2 * np.abs(np.cos(lattice * transverse / 2)))


def lattice_modes(energy):
    return np.mean(band_edge <= energy) / lattice     # modes per nm and spin


def cone_modes(energy):
    return 2 * energy / (np.pi * hv)


assert abs(lattice_modes(0.02) / cone_modes(0.02) - 1) < 2e-3
cone_error = lattice_modes(dirac) / cone_modes(dirac) - 1
assert abs(cone_error) < 0.05

# --- closed current and swing against quadrature and numerical derivative


def graphene_current(phi):
    return injected(cone, phi)


for phi in (0.05, 0.12, 0.20, 0.24, 0.27, 0.35):
    closed = kT**2 * np.exp(-phi / kT) * shape(u_of(phi))
    assert abs(graphene_current(phi) / closed - 1) < 1e-8
    ratio = shape(u_of(phi)) / abs(u_of(phi))
    assert abs(swing_ratio(graphene_current, phi) / ratio - 1) < 2e-4
assert abs(swing_ratio(lambda p: injected(lambda E: 1.0, p), 0.2) - 1) < 1e-5

# --- optimum and edge of the window
u_best = -lambertw(-1 / (2 * np.e), -1).real - 1
best_ratio = 1 - 1 / (1 + u_best)
phi_best = dirac - u_best * kT
search = minimize_scalar(lambda p: swing_ratio(graphene_current, p),
                         bounds=(0.12, 0.235), method="bounded",
                         options={"xatol": 1e-7})
assert abs(u_of(search.x) - u_best) < 5e-3
assert abs(search.fun - best_ratio) < 1e-4
phi_edge = dirac - np.log(2) * kT
edge_found = brentq(lambda p: swing_ratio(graphene_current, p) - 1, 0.21, 0.245)
assert abs(edge_found - phi_edge) < 1e-5

# --- general criterion: integration by parts with Fermi occupation


def trial_modes(E):
    return 1 - 0.6 * np.tanh((E - 0.15) / 0.04)


def trial_slope(E):
    return -0.6 / 0.04 / np.cosh((E - 0.15) / 0.04)**2


def fermi_tail(E):
    return kT * np.log1p(np.exp(-E / kT))


phi = 0.08
by_parts = trial_modes(phi) * fermi_tail(phi) + quad(
    lambda E: trial_slope(E) * fermi_tail(E), phi, phi + 45 * kT,
    epsabs=0, epsrel=1e-10, limit=300)[0]
assert abs(injected(trial_modes, phi, fermi) / by_parts - 1) < 1e-7
trial_ratio = swing_ratio(lambda p: injected(trial_modes, p, fermi), phi)
flat_ratio = swing_ratio(lambda p: injected(lambda E: 1.0, p, fermi), phi)
assert trial_ratio < flat_ratio

# --- controls for the cause of the sharpening
no_upper_cone = swing_ratio(
    lambda p: injected(lambda E: max(dirac - E, 0.0), p), phi_best)
n_doped = swing_ratio(lambda p: injected(lambda E: E + dirac, p), phi_best)
channel_limited = swing_ratio(
    lambda p: quad(lambda s: 2 * s * s * np.exp(-(p + s * s) / kT),
                   0, np.sqrt(45 * kT), epsabs=0, epsrel=1e-11)[0], phi_best)
assert no_upper_cone < best_ratio - 0.05
assert n_doped > 1.02
assert abs(channel_limited - 1) < 1e-5

# --- total gain in decades over a constant source
phi_on = 0.10
gain_bound = np.log10(shape(u_of(phi_on)) / np.log(2))


def decades(modes, start, stop, occupation=boltzmann):
    return np.log10(injected(modes, start, occupation)
                    / injected(modes, stop, occupation))


gains = [decades(cone, phi_on, p) - decades(lambda E: 1.0, phi_on, p)
         for p in np.linspace(0.12, 0.40, 141)]
assert max(gains) <= gain_bound + 1e-9
assert gain_bound - max(gains) < 2e-3

# --- window with Fermi occupation


def fermi_ratio(phi):
    return injected(cone, phi, fermi) / (kT * cone(phi) * fermi(phi))


assert abs(swing_ratio(lambda p: injected(cone, p, fermi), 0.06)
           / fermi_ratio(0.06) - 1) < 2e-4
window_low = brentq(lambda p: fermi_ratio(p) - 1, 0.005, 0.15)
window_high = brentq(lambda p: fermi_ratio(p) - 1, 0.20, 0.245)
window_decades = decades(cone, window_low, window_high, fermi)

# --- parallel injection path with flat mode count flat*kT
flat = 1.0
u_flat = -lambertw(-np.exp(-(flat + 1)) / 2, -1).real - flat - 1
flat_best = 1 - 1 / (u_flat + flat + 1)
search = minimize_scalar(
    lambda p: swing_ratio(lambda x: injected(lambda E: cone(E) + flat * kT, x), p),
    bounds=(0.10, 0.235), method="bounded", options={"xatol": 1e-7})
assert abs(search.fun - flat_best) < 1e-4
assert abs(u_of(search.x) - u_flat) < 1e-2

# --- finite channel mode number and tunnelling (Fermi occupation)
root = np.linspace(0, 1, 200001)
root_below = np.linspace(0, np.sqrt(0.3), 200001)


def grid_current(phi, capped=False, tunnelling=False):
    E = phi + root**2
    k = np.abs(E - dirac) / hv
    if capped:
        k = np.minimum(k, root / np.sqrt(hb2m))
    total = trapezoid(k * fermi(E) * 2 * root, root)
    if tunnelling:
        E = phi - root_below**2
        decay = np.exp(-2 * length * root_below / np.sqrt(hb2m))
        total += trapezoid(np.abs(E - dirac) / hv * fermi(E) * decay
                           * 2 * root_below, root_below)
    return total


assert abs(swing_ratio(grid_current, phi_best) / fermi_ratio(phi_best) - 1) < 3e-4
capped_best = swing_ratio(lambda p: grid_current(p, capped=True), phi_best)
capped_on = swing_ratio(lambda p: grid_current(p, capped=True), phi_on)
tunnel_best = swing_ratio(lambda p: grid_current(p, tunnelling=True), phi_best)
tunnel_share = grid_current(phi_best, tunnelling=True) / grid_current(phi_best) - 1

# --- Gaussian spread of the Dirac point (parallel puddles)
z = np.linspace(-8, 8, 16001)
weight = np.exp(-z**2 / 2)


def puddle_shape(u, spread):
    return np.average(shape(u + spread / kT * z), weights=weight)


def puddle_ratio(u, spread):
    return puddle_shape(u, spread) / np.average(np.abs(u + spread / kT * z),
                                                weights=weight)


def mean_cone(E, spread):
    x = E - dirac
    return (spread * np.sqrt(2 / np.pi) * np.exp(-x**2 / (2 * spread**2))
            + x * erf(x / (np.sqrt(2) * spread)))


direct = injected(lambda E: mean_cone(E, 0.05), 0.15) / (kT**2 * np.exp(-0.15 / kT))
assert abs(direct / puddle_shape(u_of(0.15), 0.05) - 1) < 1e-5
puddles = {}
for spread in (0.01, 0.05):
    found = minimize_scalar(lambda u: puddle_ratio(u, spread),
                            bounds=(0.3, 9.0), method="bounded")
    puddles[spread] = (found.fun, dirac - found.x * kT)

# --- scattering in the channel: two opposed streams
v_thermal = np.sqrt(2 * kT * q / (np.pi * mass * const.m_e))       # m/s
free_path = 2 * mobility_cm2 * 1e-4 * kT / v_thermal * 1e9         # nm
current_unit = 2 * q / h_planck * 2 / np.pi * q * 1e9              # A/m per eV/nm


def graphene_flux(phi):
    return kT**2 * np.exp(-phi / kT) * shape(u_of(phi)) / hv       # eV/nm


def channel_flux(phi):
    return kT * np.sqrt(kT / hb2m) * np.sqrt(np.pi) / 2 * np.exp(-phi / kT)


density = 4 * mass * const.m_e * kT * q / (2 * np.pi * hbar**2) * np.exp(-phi_best / kT)
assert abs(channel_flux(phi_best) * current_unit
           / (q * density * v_thermal / 2) - 1) < 1e-8


def series_current(phi):
    return 1 / (1 / graphene_flux(phi) + length / (free_path * channel_flux(phi)))


def two_stream_current(phi, cells=40):
    """Solve the coupled right and left streams with a partly open source port."""
    n = cells + 1
    A, b = np.zeros((2 * n, 2 * n)), np.zeros(2 * n)
    g = length / cells / free_path / 2
    for i in range(cells):
        exchange = {i: g, i + 1: g, n + i: -g, n + i + 1: -g}
        for row, first in ((i, i), (cells + i, n + i)):
            for column, value in exchange.items():
                A[row, column] += value
            A[row, first + 1] += 1
            A[row, first] -= 1
    openness = graphene_flux(phi) / channel_flux(phi)
    A[2 * cells, 0], A[2 * cells, n] = 1, -(1 - openness)
    b[2 * cells] = openness
    A[2 * cells + 1, 2 * n - 1] = 1
    streams = np.linalg.solve(A, b)
    return (streams[0] - streams[n]) * channel_flux(phi)


for phi in (0.12, phi_best):
    assert abs(two_stream_current(phi) / series_current(phi) - 1) < 1e-8
scattered = swing_ratio(two_stream_current, phi_best)
r_source = 1 / graphene_flux(phi_best)
r_channel = length / (free_path * channel_flux(phi_best))
source_share = r_source / (r_source + r_channel)
weighted_slope = source_share / best_ratio + 1 - source_share
assert abs(scattered * weighted_slope - 1) < 2e-4
scattered_min = minimize_scalar(lambda p: swing_ratio(series_current, p),
                                bounds=(0.10, 0.24), method="bounded")

# --- gate coupling, doping, temperature and drain
trap_density, oxide_nm = 1e12, 1.0                  # per cm^2 eV, SiO2 equivalent
oxide_cap = 3.9 * const.epsilon_0 / (oxide_nm * 1e-9)
gate_factor = 1 + q * trap_density * 1e4 / oxide_cap
hole_density = dirac**2 / (np.pi * hv**2) * 1e14
hot_kT = const.k * 360 / q
drain_bias = 0.5

# --- printed record
print(f"Temperature {temperature:.0f} K, kT = {kT*1e3:.2f} meV")
print(f"Thermal swing S0 = {thermal_swing:.2f} mV/dec")
print(f"Dirac point above Fermi level = {dirac:.2f} eV")
print(f"Fermi velocity = {fermi_velocity:.1e} m/s, hbar*v = {hv:.4f} eV nm")
print(f"Hole density of graphene at T=0 = {hole_density:.2e} cm^-2")
print(f"Channel mass = {mass} m_e, length = {length:.0f} nm")
print(f"Optimum u* = {u_best:.4f}, ratio S/S0 = {best_ratio:.4f}")
print(f"Best swing = {best_ratio*thermal_swing:.2f} mV/dec")
print(f"Barrier at optimum = {phi_best:.4f} eV")
print(f"Boltzmann window edge: u = {np.log(2):.4f}, barrier {phi_edge:.4f} eV")
print("Barrier (eV) | u | S (mV/dec) | current (uA/um), Boltzmann, T=1")
for phi in (0.10, 0.15, phi_best, phi_edge, 0.30):
    s = shape(u_of(phi)) / abs(u_of(phi)) * thermal_swing
    print(f"  {phi:.4f} | {u_of(phi):.3f} | {s:.2f} | "
          f"{graphene_flux(phi)*current_unit:.3e}")
print(f"Fermi window, barrier from {window_low:.4f} to {window_high:.4f} eV")
print(f"Current range of Fermi window = {window_decades:.2f} decades")
print(f"Mean swing in Fermi window = "
      f"{(window_high-window_low)*1e3/window_decades:.2f} mV/dec")
print(f"Fermi swing at optimum barrier = {fermi_ratio(phi_best)*thermal_swing:.2f} mV/dec")
print(f"Fermi swing at 0.10 eV barrier = {fermi_ratio(phi_on)*thermal_swing:.2f} mV/dec")
print(f"Largest gain from 0.10 eV barrier = {gain_bound:.3f} decades, "
      f"factor {10**gain_bound:.2f}")
print(f"No upper cone, same barrier: {no_upper_cone*thermal_swing:.2f} mV/dec")
print(f"n-doped graphene, same barrier: {n_doped*thermal_swing:.2f} mV/dec")
print(f"Channel-limited barrier: {channel_limited*thermal_swing:.2f} mV/dec")
print(f"Flat parallel path d = {flat:.1f}: best u = {u_flat:.3f}, "
      f"S = {flat_best*thermal_swing:.2f} mV/dec")
print(f"Finite channel modes: S = {capped_best*thermal_swing:.2f} mV/dec at optimum barrier")
print(f"Finite channel modes: S = {capped_on*thermal_swing:.2f} mV/dec at 0.10 eV barrier")
print(f"Tunnelling share of current = {tunnel_share*100:.2f} %, "
      f"S = {tunnel_best*thermal_swing:.2f} mV/dec")
for spread, (ratio, place) in puddles.items():
    print(f"Dirac spread {spread*1e3:.0f} meV: best S = {ratio*thermal_swing:.2f} "
          f"mV/dec at barrier {place:.4f} eV")
print(f"Mobility {mobility_cm2:.0f} cm2/Vs: thermal velocity {v_thermal:.3e} m/s, "
      f"free path {free_path:.2f} nm")
print(f"Channel flux over graphene flux = "
      f"{channel_flux(phi_best)/graphene_flux(phi_best):.2f}")
print(f"Source share of resistance = {source_share:.3f}")
print(f"With scattering: S = {scattered*thermal_swing:.2f} mV/dec at optimum barrier")
print(f"With scattering: current = {series_current(phi_best)*current_unit:.3e} uA/um")
print(f"With scattering: best S = {scattered_min.fun*thermal_swing:.2f} mV/dec "
      f"at barrier {scattered_min.x:.4f} eV")
print(f"Traps {trap_density:.0e} /cm2eV, oxide {oxide_nm:.0f} nm: gate factor "
      f"{gate_factor:.4f}, S = {gate_factor*best_ratio*thermal_swing:.2f} mV/dec")
print(f"Cone error in mode count at {dirac:.2f} eV = {cone_error*100:.2f} %")
print(f"Drain back-injection at {drain_bias} V = {np.exp(-drain_bias/kT):.1e} of current")
print(f"At 360 K: S0 = {np.log(10)*hot_kT*1e3:.2f}, best S = "
      f"{best_ratio*np.log(10)*hot_kT*1e3:.2f} mV/dec, "
      f"barrier {dirac-u_best*hot_kT:.4f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature 300 K, kT = 25.85 meV
Thermal swing S0 = 59.53 mV/dec
Dirac point above Fermi level = 0.25 eV
Fermi velocity = 1.0e+06 m/s, hbar*v = 0.6582 eV nm
Hole density of graphene at T=0 = 4.59e+12 cm^-2
Channel mass = 0.5 m_e, length = 20 nm
Optimum u* = 1.6783, ratio S/S0 = 0.6266
Best swing = 37.30 mV/dec
Barrier at optimum = 0.2066 eV
Boltzmann window edge: u = 0.6931, barrier 0.2321 eV
Barrier (eV) | u | S (mV/dec) | current (uA/um), Boltzmann, T=1
  0.1000 | 5.802 | 49.33 | 5.032e+00
  0.1500 | 3.868 | 44.78 | 4.402e-01
  0.2066 | 1.678 | 37.30 | 1.781e-02
  0.2321 | 0.693 | 59.53 | 4.383e-03
  0.3000 | -1.934 | 90.30 | 1.341e-03
Fermi window, barrier from 0.0298 to 0.2321 eV
Current range of Fermi window = 4.37 decades
Mean swing in Fermi window = 46.31 mV/dec
Fermi swing at optimum barrier = 37.31 mV/dec
Fermi swing at 0.10 eV barrier = 49.79 mV/dec
Largest gain from 0.10 eV barrier = 0.841 decades, factor 6.94
No upper cone, same barrier: 30.68 mV/dec
n-doped graphene, same barrier: 62.90 mV/dec
Channel-limited barrier: 59.53 mV/dec
Flat parallel path d = 1.0: best u = 2.105, S = 45.03 mV/dec
Finite channel modes: S = 37.49 mV/dec at optimum barrier
Finite channel modes: S = 50.50 mV/dec at 0.10 eV barrier
Tunnelling share of current = 0.60 %, S = 37.31 mV/dec
Dirac spread 10 meV: best S = 38.24 mV/dec at barrier 0.2036 eV
Dirac spread 50 meV: best S = 46.88 mV/dec at barrier 0.1642 eV
Mobility 50 cm2/Vs: thermal velocity 7.609e+04 m/s, free path 3.40 nm
Channel flux over graphene flux = 12.50
Source share of resistance = 0.680
With scattering: S = 42.37 mV/dec at optimum barrier
With scattering: current = 1.211e-02 uA/um
With scattering: best S = 42.18 mV/dec at barrier 0.2105 eV
Traps 1e+12 /cm2eV, oxide 1 nm: gate factor 1.0464, S = 39.03 mV/dec
Cone error in mode count at 0.25 eV = 0.07 %
Drain back-injection at 0.5 V = 4.0e-09 of current
At 360 K: S0 = 71.43, best S = 44.76 mV/dec, barrier 0.1979 eV
ALL CHECKS PASSED
```
